\section*{Elastic constants of cubic and hexagonal crystals by point-group averaging, part 3}

We seek the symmetrized elastic tensor of a crystal, in Hartree atomic units with repeated indices summed. A deformation $F=1+u$ has strain $\eta=\tfrac12(F^TF-1)$ and energy per reference volume
\begin{equation}
W=W_0+\sigma_{ij}\eta_{ij}+\tfrac12 C_{ijkl}\,\eta_{ij}\eta_{kl}+\dots ,
\label{eq:taylor}
\end{equation}
where $\sigma$ is the reference stress. Moreover,
\begin{equation}
A_{ijkl}\equiv\frac{\partial^2W}{\partial F_{ij}\partial F_{kl}}=C_{ijkl}+\delta_{ik}\sigma_{jl}.
\label{eq:stressterm}
\end{equation}
With clamped constants $H$, sublattice shifts $w_\alpha$ and energy terms $\eta_{ij}\Lambda_{ij\alpha}w_\alpha+\tfrac12K_{\alpha\beta}w_\alpha w_\beta$, the relaxed constants are
\begin{equation}
C_{ijkl}=H_{ijkl}-\Lambda_{ij\alpha}K^{-1}_{\alpha\beta}\Lambda_{kl\beta}.
\label{eq:relaxed}
\end{equation}

Minor ($i\leftrightarrow j$, $k\leftrightarrow l$) and major ($ij\leftrightarrow kl$) symmetries leave 21 components; Voigt labels are $11,22,33,23,13,12\to1,\dots,6$. $S$ projects onto these tensors. With $(D(R)C)_{ijkl}=R_{ia}R_{jb}R_{kc}R_{ld}C_{abcd}$, the average of $D(R)$ over the point group gives the nearest invariant tensor $\bar C$ in the norm $\|C\|^2=C_{ijkl}C_{ijkl}$ and preserves $K=\tfrac19C_{iijj}$ (part (c)). The number of constants is the group average of $\mathrm{tr}(SD(R))$, which for a rotation by $\theta$ is
\begin{equation}
\chi(\theta)=5+6\cos\theta+6\cos2\theta+2\cos3\theta+2\cos4\theta .
\label{eq:chi}
\end{equation}
For cubic groups, with axes along the cube edges,
\begin{align}
\bar C_{11}=\bar C_{22}=\bar C_{33}&=\tfrac13(C_{11}+C_{22}+C_{33}),\nonumber\\
\bar C_{12}=\bar C_{13}=\bar C_{23}&=\tfrac13(C_{12}+C_{13}+C_{23}),\label{eq:cubic}\\
\bar C_{44}=\bar C_{55}=\bar C_{66}&=\tfrac13(C_{44}+C_{55}+C_{66}).\nonumber
\end{align}

Under rotation by $\theta$ about $z$, a tensor with label $m$ gains $e^{im\theta}$; labels add in products. Averaging over $\theta_k=2\pi k/n$ gives the factor
\begin{equation}
\frac1n\sum_{k=0}^{n-1}q^k,\qquad q=e^{2\pi im/n}.
\label{eq:geom}
\end{equation}
It is 1 if $n$ divides $m$, otherwise 0. For the seven hexagonal groups, which reduce to $C_6$ or $D_6$ with six-fold axis $z$, the $C_6$ average gives $\bar C_{33}=C_{33}$,
\begin{equation}
\bar C_{13}=\bar C_{23}=\tfrac12(C_{13}+C_{23}),\qquad\bar C_{44}=\bar C_{55}=\tfrac12(C_{44}+C_{55}),
\label{eq:hex1}
\end{equation}
and zero for all other components containing an index 3.

For the rest, $C'=D(R_z)C$ has in-plane rows $(c,-s)$ and $(s,c)$, with $c=\cos\theta$, $s=\sin\theta$. The six-angle averages are
\begin{equation}
\langle c^4\rangle=\langle s^4\rangle=\tfrac38,\qquad\langle c^2s^2\rangle=\tfrac18,\qquad\langle c^3s\rangle=\langle cs^3\rangle=0 .
\end{equation}
Dots denote $C_{16}$ and $C_{26}$ terms that average to zero.

For $C'_{1111}$ all four factors come from row 1, so an index 1 brings $c$ and an index 2 brings $-s$:
\begin{equation}
C'_{1111}=c^4C_{11}+s^4C_{22}+c^2s^2(2C_{12}+4C_{66})+\dots
\end{equation}
For $C'_{2222}$ row 2 exchanges $c^4$ and $s^4$, with the same average. For $C'_{1122}$ the first two factors come from row 1 and the last two from row 2. The arrangements $1111$ and $2222$ give $c^2s^2$, $1122$ gives $c^4$, $2211$ gives $s^4$, and each of the four $C_{66}$ arrangements has one index 1 and one index 2 in each pair, giving $(-cs)(sc)$:
\begin{equation}
C'_{1122}=c^2s^2(C_{11}+C_{22})+(c^4+s^4)C_{12}-4c^2s^2C_{66}+\dots
\end{equation}
For $C'_{1212}$ the rows alternate as 1, 2, 1, 2. An index pair $ab$ then carries $R_{1a}R_{2b}$, which is $cs$ for 11, $-cs$ for 22, $c^2$ for 12 and $-s^2$ for 21. Multiplying the factors of the two pairs,
\begin{equation}
C'_{1212}=c^2s^2(C_{11}+C_{22})-2c^2s^2C_{12}+(c^4+s^4-2c^2s^2)C_{66}+\dots
\end{equation}
Inserting the averages,
\begin{align}
\bar C_{11}=\bar C_{22}&=\tfrac38(C_{11}+C_{22})+\tfrac14C_{12}+\tfrac12C_{66},\nonumber\\
\bar C_{12}&=\tfrac18(C_{11}+C_{22})+\tfrac34C_{12}-\tfrac12C_{66},\label{eq:hex2}\\
\bar C_{66}&=\tfrac18(C_{11}+C_{22})-\tfrac14C_{12}+\tfrac12C_{66}.\nonumber
\end{align}
Subtracting the second line from the first gives $\tfrac14(C_{11}+C_{22})-\tfrac12C_{12}+C_{66}$, which is twice the third:
\begin{equation}
\bar C_{66}=\tfrac12(\bar C_{11}-\bar C_{12}).
\label{eq:c66}
\end{equation}
It remains to treat $C'_{1112}$, with rows 1, 1, 1, 2. Now the terms in $C_{11}$, $C_{22}$, $C_{12}$ and $C_{66}$ are the odd ones. For $C_{16}$, the arrangement $1112$ gives $c^4$ and each of $1121$, $1211$, $2111$ gives $c^2(-s)s$, so the coefficient $c^4-3c^2s^2$ averages to $\tfrac38-\tfrac38=0$. For $C_{26}$, $2221$ gives $(-s)^3s$ and each of the other three arrangements gives $c\,s^2\,c$, so $-s^4+3c^2s^2$ also averages to zero. Thus $\bar C_{16}=0$. Since $\bar C$ is invariant under a $90^\circ$ rotation about $z$, which turns $C_{1112}$ into $-C_{2221}$, $\bar C_{26}=0$ as well.

Five constants remain: $C_{11}$, $C_{12}$, $C_{13}$, $C_{33}$, $C_{44}$. In every surviving component each index occurs an even number of times, so the two-fold rotation about $x$, $\mathrm{diag}(1,-1,-1)$, leaves it unchanged. The result is already invariant under $D_6$ and holds for all seven groups.

Relation \eqref{eq:c66} has a direct meaning. The strain $\eta_{11}=-\eta_{22}=e$ costs $\tfrac12(2C_{11}-2C_{12})e^2=(C_{11}-C_{12})e^2$, and the strain $\eta_{12}=\eta_{21}=e$ costs $2C_{66}e^2$. The second is the first rotated by $45^\circ$ about $z$. That rotation is not a symmetry of the lattice, but it is a symmetry of the rank-four tensor, so the two energies are equal. A fit that treats $C_{66}$ as a sixth free constant can use \eqref{eq:c66} as a test of its own accuracy.

\section*{(h) Symmetrizing a noisy tensor}

\textbf{Problem.} A calculation without imposed symmetry returns the following matrix, in units of $10^{-3}$ Ha/bohr$^3$. The entries are chosen inputs with noise added.
\begin{equation*}
C=\begin{pmatrix}
3.95&1.35&1.40&0.03&-0.02&0.04\\
1.35&3.85&1.36&-0.01&0.02&-0.03\\
1.40&1.36&1.75&0.02&0.01&-0.02\\
0.03&-0.01&0.02&0.70&0.02&0.01\\
-0.02&0.02&0.01&0.02&0.66&-0.02\\
0.04&-0.03&-0.02&0.01&-0.02&1.30
\end{pmatrix}
\end{equation*}
Average it over $D_6$ and over $O$, and decide which symmetry it has.

\medskip\noindent\textbf{Solution.} With $C_{11}+C_{22}=7.80$, equations \eqref{eq:hex1} and \eqref{eq:hex2} give
\begin{align*}
\bar C_{11}&=\tfrac38(7.80)+\tfrac14(1.35)+\tfrac12(1.30)=2.925+0.3375+0.65=3.9125,\\
\bar C_{12}&=\tfrac18(7.80)+\tfrac34(1.35)-\tfrac12(1.30)=0.975+1.0125-0.65=1.3375,\\
\bar C_{66}&=0.975-0.3375+0.65=1.2875=\tfrac12(3.9125-1.3375),\\
\bar C_{13}&=\tfrac12(1.40+1.36)=1.38,\qquad\bar C_{44}=\tfrac12(0.70+0.66)=0.68,
\end{align*}
and $\bar C_{33}=1.75$. Note that $\bar C_{11}$ is not the plain mean of $C_{11}$ and $C_{22}$, because the information in $C_{12}$ and $C_{66}$ is shared among the three in-plane constants. With 1 Ha/bohr$^3=29421.0$ GPa, $\bar C_{11}=3.9125\times10^{-3}\times29421.0=115.1$ GPa, and likewise $\bar C_{12}=39.4$, $\bar C_{13}=40.6$, $\bar C_{33}=51.5$, $\bar C_{44}=20.0$ and $\bar C_{66}=37.9$ GPa.

The cubic average \eqref{eq:cubic} gives $\bar C_{11}=(3.95+3.85+1.75)/3=9.55/3=3.1833$, $\bar C_{12}=(1.35+1.40+1.36)/3=4.11/3=1.37$ and $\bar C_{44}=(0.70+0.66+1.30)/3=2.66/3=0.8867$. The dilation modulus of the raw matrix is $K=(9.55+2\cdot4.11)/9=17.77/9=1.9744$. For the hexagonal average the sum is $2(3.9125)+1.75+2(1.3375)+4(1.38)=17.77$ again, and for the cubic one $3(3.1833)+6(1.37)=17.77$, as part (c) requires.

In the Frobenius norm a Voigt index $1,2,3$ stands for one index pair and $4,5,6$ for two, so the entry $C_{IJ}$ counts once, twice or four times, and each off-diagonal entry appears in both triangles. For the raw matrix the squares sum to $33.4875$ from $C_{11},C_{22},C_{33}$, $2(5.6321)$ from $C_{12},C_{13},C_{23}$, $4(2.6156)$ from $C_{44},C_{55},C_{66}$, $4(0.0052)$ from the nine mixed entries and $8(0.0009)$ from $C_{45},C_{46},C_{56}$. The total is $55.2421$ and $\|C\|=7.4325$. For the hexagonal residual $C-\bar C$ the last two contributions, $0.0208$ and $0.0072$, stay in full. The differences $0.0375$ and $-0.0625$ in $C_{11}$ and $C_{22}$ add $0.0053125$; the difference $0.0125$ in $C_{12}$ (weight 2) and in $C_{66}$ (weight 4) adds $0.0009375$; the differences $\pm0.02$ add $0.0016$ in $C_{13},C_{23}$ and $0.0032$ in $C_{44},C_{55}$. The total is $0.03905$, its root is $0.1976$, and the relative residual is $0.1976/7.4325=0.0266$. The cubic residual, computed in the same way, is $0.2739$, ten times larger, mostly because $C_{33}$ is far from $C_{11}$ and $C_{66}$ far from $C_{44}$. The matrix is hexagonal to within its noise and is not cubic. The projector returns a tensor of the requested symmetry whatever it is given, so the residual must always be inspected. A large one signals the wrong group, misaligned axes or large noise in the data.

\section*{(i) The patterns from a lattice energy}

\textbf{Problem.} Take the second-moment (Gupta) model, in which atom $i$ has the energy
\begin{equation}
E_i=\sum_jA\,e^{-p(r_{ij}/r_0-1)}-\Big[\sum_j\xi^2e^{-2q(r_{ij}/r_0-1)}\Big]^{1/2},
\end{equation}
with the chosen parameters $A=0.002$ Ha, $\xi=0.024$ Ha, $p=10$, $q=3$, $r_0=5.7$ bohr, and a fixed list of the neighbours that lie within $1.8\,r_0$ in the ideal lattice with nearest-neighbour distance $r_0$. The numerical check below relaxes face-centred cubic (fcc) and hexagonal close-packed (hcp) lattices to zero stress and differentiates the energy with respect to all nine $F_{ij}$ and the three components of the sublattice shift, imposing no symmetry on the result. Interpret the output.

\medskip\noindent\textbf{Solution.} All constants are in $10^{-3}$ Ha/bohr$^3$. The fcc lattice has 42 listed neighbours and relaxes to the cubic lattice constant $7.9554$ bohr, with $125.872$ bohr$^3$ per atom. Its 81 second derivatives match the cubic form to $2\times10^{-8}$ (largest deviation of any entry divided by the largest entry), with $C_{11}=1.9591$, $C_{12}=1.4734$ and $C_{44}=0.7328$. Two tempting further relations fail. Isotropy would need $C_{44}=\tfrac12(1.9591-1.4734)\approx0.243$, a third of the actual value. The Cauchy relation $C_{12}=C_{44}$ also fails. It holds for pair potentials with clamped atoms: a pair term $g(r^2)$ with $r^2=x_ax_a+2\eta_{ab}x_ax_b$, for a reference bond vector $\mathbf{x}$, has the second derivative $4g''x_ix_jx_kx_l$, symmetric in all four indices, so that $C_{1122}=C_{1212}$. The square root in the model has the form $f(\rho)=-\sqrt\rho$, where $\rho$ is a sum of pair terms. Its second derivative is $f'\,\partial^2\rho/\partial\eta_{ij}\partial\eta_{kl}+f''\,(\partial\rho/\partial\eta_{ij})(\partial\rho/\partial\eta_{kl})$. The first part is symmetric in all four indices, as above. In a cubic lattice $\partial\rho/\partial\eta_{ij}=b\,\delta_{ij}$, so the second part is $f''b^2\delta_{ij}\delta_{kl}$, which enters $C_{1122}$ but not $C_{1212}$. Since $f''=\tfrac14\rho^{-3/2}>0$, this gives $C_{12}>C_{44}$, as found. The extra symmetry is a property of a class of models and not of the point group.

The hcp lattice has 38 listed neighbours and relaxes to $a=5.6204$ bohr and $c/a=1.6396$, with $126.047$ bohr$^3$ per atom. The clamped constants are $C_{11}=2.4561$, $C_{12}=1.3134$, $C_{13}=1.1316$, $C_{33}=2.6071$, $C_{44}=0.3997$ and $C_{66}=0.5713$, and the relaxed ones from \eqref{eq:relaxed} are $C_{11}=2.3291$, $C_{12}=1.4404$ and $C_{66}=0.4443$, with $C_{13}$, $C_{33}$ and $C_{44}$ unchanged. In both cases $\tfrac12(C_{11}-C_{12})$ reproduces $C_{66}$, at $0.5713$ and $0.4443$, and the hexagonal form holds to $8\times10^{-8}$ in the same measure. Unlike the matrix of part (h), this model has $C_{33}$ larger than $C_{11}$; hexagonal symmetry does not fix their order.

The relaxation shows a regularity that needs explaining: $C_{11}$ falls by $2.4561-2.3291=0.1270$, $C_{12}$ rises by $1.4404-1.3134=0.1270$, and $C_{66}$ falls by $0.5713-0.4443=0.1270$. The three-fold axis through an atom and the basal mirror plane each map both sublattices onto themselves, so the shift $\mathbf{w}$ transforms as an ordinary vector and $\Lambda_{ij\alpha}$ is a rank-three tensor invariant under these operations. The mirror requires an even number of indices 3, and by \eqref{eq:geom} with $n=3$ the total $m$ must be a multiple of 3. The component $w_z$ has $m=0$ and can pair, by the mirror, only with $\eta_{13}$ and $\eta_{23}$, which have $m=\pm1$; the total $\pm1$ is forbidden. The in-plane shift has $m=\pm1$ and can pair with $\eta_{33}$ or $\eta_{11}+\eta_{22}$, with $m=0$ and a forbidden total, or with $\eta_{11}-\eta_{22}$ and $\eta_{12}$, with $m=\pm2$, where the total $\pm3$ is allowed. Only the in-plane shears drive the shift. Hence $C_{11}+C_{12}$, $C_{13}$, $C_{33}$ and $C_{44}$ keep their values, the changes of $C_{11}$ and $C_{12}$ are opposite, and by \eqref{eq:c66} the change of $C_{66}$ equals that of $C_{11}$. Omitting the relaxation would leave the symmetry pattern intact while overestimating $C_{66}$, so the pattern does not test for this error.

When all lengths of the relaxed fcc lattice are scaled by $0.98$, the reference is under compression with $\sigma_{22}=-0.1165$. The second derivatives with respect to $F$ are then $A_{1212}=0.9868$ and $A_{1221}=1.1033$, and the difference $0.9868-1.1033=-0.1165$ equals $\sigma_{22}$, as \eqref{eq:stressterm} predicts. The value $1.1033$ is $C_{44}$ of the compressed crystal in the sense of \eqref{eq:taylor}, and subtracting $\delta_{ik}\sigma_{jl}$ from $A$ restores the cubic form.

The numerical check tests each link by a separate route. It builds $S$ and $D(R)$ as explicit $81\times81$ matrices, finds the ranks 36 and 21, compares $\mathrm{tr}(SD(R))$ with \eqref{eq:chi} for random proper and improper rotations, and extracts the multiplicities by a Fourier sum. It generates 19 point groups from their generators and obtains each count three ways: from the character sum, from the rank of the projector, and from the null space of the linear constraints imposed by the generators alone. It compares \eqref{eq:cubic}, \eqref{eq:hex1}, \eqref{eq:hex2} and \eqref{eq:c66} with explicit group sums on all 21 basis tensors, which by linearity covers every tensor, and confirms that five-, seven- and twelve-fold axes give the same projector as the six-fold one while a four-fold axis does not. For the lattice model the gradient is taken by a complex step and differenced without symmetrizing, so the minor and major symmetries are results and not inputs. The quoted deviations measure the departure from the symmetry pattern, not the finite-difference error of the individual constants.

\section*{Table of computed values}
\begin{verbatim}
components: all 81, minor symmetries 36, plus major 21
multiplicity of m = 0..6: [5, 3, 3, 1, 1, 0, 0]
chi at 0,180,120,90,60 deg: [21, 5, 0, 1, 2]
group C1  order  1  sum chi    21  constants 21
group C2  order  2  sum chi    26  constants 13
group D2  order  4  sum chi    36  constants 9
group C3  order  3  sum chi    21  constants 7
group D3  order  6  sum chi    36  constants 6
group C4  order  4  sum chi    28  constants 7
group D4  order  8  sum chi    48  constants 6
group T   order 12  sum chi    36  constants 3
group Th  order 24  sum chi    72  constants 3
group O   order 24  sum chi    72  constants 3
group Td  order 24  sum chi    72  constants 3
group Oh  order 48  sum chi   144  constants 3
group C6  order  6  sum chi    30  constants 5
group C3h order  6  sum chi    30  constants 5
group C6h order 12  sum chi    60  constants 5
group D6  order 12  sum chi    60  constants 5
group C6v order 12  sum chi    60  constants 5
group D3h order 12  sum chi    60  constants 5
group D6h order 24  sum chi   120  constants 5
six-angle averages: <cos^4> = 0.3750, <cos^2 sin^2> = 0.1250
1 Ha/bohr^3 = 29421.0 GPa; all C below in 1e-3 Ha/bohr^3
A: chosen raw Voigt matrix
    3.95   1.35   1.40   0.03  -0.02   0.04
    1.35   3.85   1.36  -0.01   0.02  -0.03
    1.40   1.36   1.75   0.02   0.01  -0.02
    0.03  -0.01   0.02   0.70   0.02   0.01
   -0.02   0.02   0.01   0.02   0.66  -0.02
    0.04  -0.03  -0.02   0.01  -0.02   1.30
A: raw Frobenius norm 7.4325, K = 1.9744
A D6 avg: C11 3.9125 C12 1.3375 C13 1.3800 C33 1.7500 C44 0.6800 C66 1.2875
A D6 avg: relative residual 0.0266, K = 1.9744
A O avg: C11 3.1833 C12 1.3700 C13 1.3700 C33 3.1833 C44 0.8867 C66 0.8867
A O avg: relative residual 0.2739, K = 1.9744
A D6 avg in GPa: C11 115.1097 C12 39.3506 C13 40.6010 C33 51.4868 C44 20.0063 C66 37.8796
B: A 0.002 Ha, xi 0.024 Ha, p 10.0, q 3.0, r0 5.7 bohr, list cutoff 1.8 r0
B fcc: 42 neighbours, a = 7.9554 bohr, V/atom = 125.872 bohr^3
B fcc: C11 1.9591 C12 1.4734 C13 1.4734 C33 1.9591 C44 0.7328 C66 0.7328
B fcc: max relative deviation from cubic form 2e-08
B hcp: 38 neighbours, a = 5.6204 bohr, c/a = 1.6396, V/atom = 126.047 bohr^3
B hcp clamped: C11 2.4561 C12 1.3134 C13 1.1316 C33 2.6071 C44 0.3997 C66 0.5713
B hcp clamped: (C11-C12)/2 = 0.5713, deviation 8e-08
B hcp relaxed: C11 2.3291 C12 1.4404 C13 1.1316 C33 2.6071 C44 0.3997 C66 0.4443
B hcp relaxed: (C11-C12)/2 = 0.4443, deviation 8e-08
B fcc x0.98: sigma_22 = -0.1165, A1212 = 0.9868, A1221 = 1.1033, difference = -0.1165
\end{verbatim}
